# Operation Counts of Truncated Coupled Cluster and Configuration Interaction: verification in Python

```python
# Result under test: one evaluation of the coupled-cluster (CC) residual or of
# the configuration-interaction (CI) product H c, truncated at excitation rank
# n, costs of order o^n v^(n+2) for v >= o when CC terms are evaluated as binary
# contractions, absorbing first the amplitude with most lines to the integral.
# Exception: CI with n = 1 costs o^2 v^2.
# o, v: numbers of occupied and virtual spin orbitals.
# A term is (body, P, H, attachments): body = 1 or 2 for the Fock or two-body
# operator, P and H = its particle and hole lines contracted with amplitudes,
# attachment (m, p, h) = amplitude of rank m taking p particle and h hole lines.
# A cost (A, B) means o^A v^B assignments of the index labels. Each is one
# multiply-add in a binary contraction; an unfactorized product of three or more
# tensors needs several multiplications per assignment.
from itertools import combinations, combinations_with_replacement, permutations
from collections import Counter
from functools import lru_cache
from math import factorial, comb, log2
from string import ascii_letters
import numpy as np
import scipy.sparse as sp


def parity(order):
    return (-1) ** sum(x > y for x, y in combinations(order, 2))


@lru_cache(None)
def all_terms(n, linear):
    """All terms of CC energy and residual (linear=False) or CI product (True)."""
    found = []
    for body in (1, 2):
        for P in range(body + 1):
            for H in range(body + 1):
                options = [(m, p, h) for m in range(1, n + 1)
                           for p in range(min(m, P) + 1)
                           for h in range(min(m, H) + 1) if linear or p + h]
                most = 1 if linear else P + H
                for count in range(most + 1):
                    for att in combinations_with_replacement(options, count):
                        if (sum(a[1] for a in att) == P
                                and sum(a[2] for a in att) == H
                                and sum(a[0] for a in att) + body - P - H <= n):
                            att = sorted(att, key=lambda a: (-a[1] - a[2], a[0]))
                            found.append((body, P, H, tuple(att)))
    return found


def diagram(body, P, H, attachments):
    """Index labels of every tensor, Wick sign and external labels."""
    names = iter(ascii_letters)

    def new(count):
        return [next(names) for _ in range(count)]

    bra, ket = new(body), new(body)
    holes, particles = bra[:H], ket[:P]
    ext_virt, ext_occ = bra[H:], ket[P:]
    virtual = set(particles + ext_virt)
    tensors = [bra + ket]
    operators = [x for pair in zip(bra, ket) for x in pair]
    free_holes, free_particles = list(holes), list(particles)
    for m, p, h in attachments:
        open_virt, open_occ = new(m - p), new(m - h)
        up = [free_particles.pop() for _ in range(p)] + open_virt
        down = [free_holes.pop() for _ in range(h)] + open_occ
        virtual.update(open_virt)
        ext_virt = ext_virt + open_virt
        ext_occ = ext_occ + open_occ
        tensors.append(up + down)
        operators += [x for pair in zip(up, down) for x in pair]
    order = []
    for line in holes + particles:
        order += [i for i, x in enumerate(operators) if x == line]
    for a, i in zip(ext_virt, ext_occ):
        order += [operators.index(a), operators.index(i)]
    return tensors, virtual, parity(order), ext_virt, ext_occ


def remaining(left, right):
    return [x for x in left + right if (x in left) != (x in right)]


def label_cost(labels, virtual):
    labels = set(labels)
    return len(labels - virtual), len(labels & virtual)


def step_costs(tensors, virtual):
    """Cost of each binary contraction, from the union of index labels."""
    current, costs = tensors[0], []
    for labels in tensors[1:]:
        costs.append(label_cost(current + labels, virtual))
        current = remaining(current, labels)
    return costs


def antisymmetrize(x, k):
    """Signed sum over permutations of the first k and of the last k axes."""
    if k == 0:
        return x
    first, last = list(range(k)), list(range(k, 2 * k))
    x = sum(parity(s) * x.transpose(list(s) + last) for s in permutations(first))
    return sum(parity(s) * x.transpose(first + list(s)) for s in permutations(last))


def factorized_projection(n, linear, integrals, amplitudes, n_occ):
    """Projections of rank 0..n, built only from binary contractions."""
    result = {k: 0.0 for k in range(n + 1)}
    for body, P, H, att in all_terms(n, linear):
        tensors, virtual, sign, ext_virt, ext_occ = diagram(body, P, H, att)
        weight = factorial(body - P) * factorial(body - H)
        for m, p, h in att:
            weight *= (factorial(p) * factorial(h)
                       * factorial(m - p) * factorial(m - h))
        for repeated in Counter(att).values():
            weight *= factorial(repeated)
        current = tensors[0]
        block = tuple(slice(n_occ, None) if x in virtual else slice(0, n_occ)
                      for x in current)
        array = integrals[body][block]
        for labels in tensors[1:]:
            out = remaining(current, labels)
            rule = "".join(current) + "," + "".join(labels) + "->" + "".join(out)
            array = np.einsum(rule, array, amplitudes[len(labels) // 2])
            current = out
        rule = "".join(current) + "->" + "".join(ext_virt + ext_occ)
        k = len(ext_virt)
        result[k] = result[k] + sign / weight * np.einsum(rule, array)
    return {k: np.asarray(antisymmetrize(x, k)) for k, x in result.items()}


# ---- Algebra: factorized terms against second-quantized matrices ----
rng = np.random.default_rng(7)
n_occ = n_virt = 4
n_orb = n_occ + n_virt
h_core = rng.normal(size=(n_orb, n_orb))
h_core = h_core + h_core.T
v_int = antisymmetrize(rng.normal(size=(n_orb,) * 4), 2) / 4
v_int = v_int + v_int.transpose(2, 3, 0, 1)
fock = h_core + np.einsum("piqi->pq", v_int[:, :n_occ, :, :n_occ])
amps = {m: 0.3 * antisymmetrize(rng.normal(size=(n_virt,) * m + (n_occ,) * m), m)
        / factorial(m) for m in range(1, 5)}

lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
phase = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
annihilate = []
for q in range(n_orb):
    matrix = sp.identity(1, format="csr")
    for r in range(n_orb):
        factor = phase if r < q else lower if r == q else sp.identity(2)
        matrix = sp.kron(matrix, factor, format="csr")
    annihilate.append(matrix)
dim = 2 ** n_orb
hamiltonian = sp.csr_matrix((dim, dim))
for p in range(n_orb):
    for q in range(n_orb):
        hamiltonian = hamiltonian + h_core[p, q] * (annihilate[p].T @ annihilate[q])
pairs = {(r, s): annihilate[s] @ annihilate[r]
         for r, s in combinations(range(n_orb), 2)}
for (p, q), left in pairs.items():
    summed = sp.csr_matrix((dim, dim))
    for (r, s), right in pairs.items():
        summed = summed + v_int[p, q, r, s] * right
    hamiltonian = hamiltonian + left.T @ summed
reference = np.zeros(dim)
reference[0] = 1.0
for i in range(n_occ):
    reference = annihilate[i].T @ reference
e_ref = reference @ (hamiltonian @ reference)
excite = {(a, i): (annihilate[n_occ + a].T @ annihilate[i]).tocsr()
          for a in range(n_virt) for i in range(n_occ)}


def unique_excitations(m):
    for virts in combinations(range(n_virt), m):
        for occs in combinations(range(n_occ), m):
            yield virts, occs


def excitation_matrix(m):
    total = sp.csr_matrix((dim, dim))
    for virts, occs in unique_excitations(m):
        product = sp.identity(dim, format="csr")
        for pair in zip(virts, occs):
            product = product @ excite[pair]
        total = total + amps[m][virts + occs] * product
    return total


def exponential_on(matrix, vector):
    total, piece = vector.copy(), vector.copy()
    for power in range(1, n_orb + 1):
        piece = matrix @ piece / power
        total = total + piece
    return total


print("algebra test: o = %d, v = %d spin orbitals, random integrals"
      % (n_occ, n_virt))
cluster = sp.csr_matrix((dim, dim))
for n in range(1, 5):
    cluster = cluster + excitation_matrix(n)
    wave = exponential_on(cluster, reference)
    cc_vector = exponential_on(-cluster, hamiltonian @ wave - e_ref * wave)
    wave = reference + cluster @ reference
    ci_vector = hamiltonian @ wave - e_ref * wave
    errors = []
    for linear, vector in ((False, cc_vector), (True, ci_vector)):
        projected = factorized_projection(n, linear, {1: fock, 2: v_int},
                                          amps, n_occ)
        error = scale = 0.0
        for k in range(n + 1):
            for virts, occs in unique_excitations(k):
                determinant = reference
                for pair in zip(virts, occs):
                    determinant = excite[pair] @ determinant
                value = determinant @ vector
                scale = max(scale, abs(value))
                error = max(error, abs(value - projected[k][virts + occs]))
        assert scale > 0.1
        assert error < 1e-10 * max(1.0, scale)
        errors.append(error / scale)
    print("n=%d largest relative deviation: CC %.1e, CI %.1e" % (n, *errors))

# ---- Costs from index labels, for every term ----
print("terms; terms with an integral-first order over the bound; contractions at o^n v^(n+2)")
for n in range(1, 7):
    leading = {}
    for linear in (False, True):
        costs, unfactorized, bad_terms = [], [], 0
        for term in all_terms(n, linear):
            tensors, virtual = diagram(*term)[:2]
            costs += step_costs(tensors, virtual)
            unfactorized.append(label_cost(sum(tensors, []), virtual))
            if not linear:
                bad_terms += any(
                    A + B > 2 * n + 2 or B > n + 2
                    for order in permutations(tensors[1:])
                    for A, B in step_costs([tensors[0]] + list(order), virtual))
        assert all(A + B <= 2 * n + 2 and max(A, B) <= n + 2 for A, B in costs)
        leading[linear] = costs.count((n, n + 2))
        if not linear:
            cc_bad = bad_terms
            assert (n + 2, n + 2) in unfactorized
            assert max(A + B for A, B in unfactorized) == 2 * n + 4
        elif n == 1:
            assert max(costs, key=sum) == (2, 2)
            assert max(B for A, B in costs) == 2
    assert leading[False] >= 1 and cc_bad > 0
    assert leading[True] == (0 if n == 1 else 1)
    print("n=%d CC terms %d, CI terms %d; CC bad-order terms %d; leading CC %d, CI %d"
          % (n, len(all_terms(n, False)), len(all_terms(n, True)), cc_bad,
             leading[False], leading[True]))


# ---- CI couplings by explicit enumeration of determinants ----
def coupled_determinants(n, occ, virt):
    """Determinants of rank <= n within two replacements of a rank-n one."""
    ground = (1 << occ) - 1

    def bits(holes, particles):
        return (ground ^ sum(1 << i for i in holes)) | sum(
            1 << (occ + a) for a in particles)

    row = bits(range(n), range(n))
    return sum((row ^ bits(holes, particles)).bit_count() <= 4
               for m in range(n + 1) for holes in combinations(range(occ), m)
               for particles in combinations(range(virt), m))


print("CI determinants coupled to one rank-n determinant, o=5, v=6,7,8,9")
for n in range(1, 5):
    counts = [coupled_determinants(n, 5, virt) for virt in range(6, 10)]
    second = np.diff(counts, 2)
    assert np.all(second == comb(n, 2))
    print("n=%d counts %s, second difference in v %d" % (n, counts, second[0]))

# ---- Worked example ----
o_ex, v_ex = 10, 100


def operations(cost, occ=o_ex, virt=v_ex):
    return occ ** cost[0] * virt ** cost[1]


print("example: o = %d, v = %d spin orbitals; index assignments in contractions"
      % (o_ex, v_ex))
for name, term in (("CCSD term, lines 2+2", (2, 2, 2, ((2, 2, 0), (2, 0, 2)))),
                   ("CCSD term, lines 3+1", (2, 2, 2, ((2, 2, 1), (2, 0, 1))))):
    tensors, virtual = diagram(*term)[:2]
    whole = label_cost(sum(tensors, []), virtual)
    print("%s: unfactorized o^%d v^%d = %.1e" % (name, *whole, operations(whole)))
    for title, order in (("listed order", tensors[1:]),
                         ("reversed order", tensors[:0:-1])):
        steps = step_costs([tensors[0]] + order, virtual)
        text = ", then ".join("o^%d v^%d" % cost for cost in steps)
        print("  %s: %s; sum %.1e" % (title, text, sum(map(operations, steps))))


def method_total(n, linear, occ, virt, factorized=True):
    total = 0
    for term in all_terms(n, linear):
        tensors, virtual = diagram(*term)[:2]
        if len(tensors) > 1:
            costs = (step_costs(tensors, virtual) if factorized
                     else [label_cost(sum(tensors, []), virtual)])
            total += sum(operations(cost, occ, virt) for cost in costs)
    return total


for n in (2, 3, 4):
    lead = operations((n, n + 2))
    cc = method_total(n, False, o_ex, v_ex)
    ci = method_total(n, True, o_ex, v_ex)
    raw = method_total(n, False, o_ex, v_ex, factorized=False)
    growth = [log2(method_total(n, linear, 2 * o_ex, 2 * v_ex) / total)
              for linear, total in ((False, cc), (True, ci))]
    assert lead <= ci < cc < raw
    print("n=%d o^n v^(n+2) = %.3e; CC total %.3e; CI total %.3e"
          % (n, lead, cc, ci))
    print("  ratios to o^n v^(n+2): CC %.3f, CI %.3f" % (cc / lead, ci / lead))
    print("  unfactorized CC total %.3e, %.1f times the factorized one"
          % (raw, raw / cc))
    print("  growth exponent on doubling o and v: CC %.3f, CI %.3f (2n+2 = %d)"
          % (*growth, 2 * n + 2))

print("every check passed")
```

Output:

```
algebra test: o = 4, v = 4 spin orbitals, random integrals
n=1 largest relative deviation: CC 3.7e-16, CI 3.5e-16
n=2 largest relative deviation: CC 5.5e-16, CI 6.5e-16
n=3 largest relative deviation: CC 7.4e-16, CI 6.0e-16
n=4 largest relative deviation: CC 9.8e-16, CI 6.2e-16
terms; terms with an integral-first order over the bound; contractions at o^n v^(n+2)
n=1 CC terms 10, CI terms 5; CC bad-order terms 3; leading CC 1, CI 0
n=2 CC terms 48, CI terms 18; CC bad-order terms 6; leading CC 5, CI 1
n=3 CC terms 102, CI terms 31; CC bad-order terms 9; leading CC 4, CI 1
n=4 CC terms 183, CI terms 44; CC bad-order terms 12; leading CC 5, CI 1
n=5 CC terms 289, CI terms 57; CC bad-order terms 15; leading CC 5, CI 1
n=6 CC terms 431, CI terms 70; CC bad-order terms 18; leading CC 6, CI 1
CI determinants coupled to one rank-n determinant, o=5, v=6,7,8,9
n=1 counts [31, 36, 41, 46], second difference in v 0
n=2 counts [91, 111, 132, 154], second difference in v 1
n=3 counts [145, 184, 226, 271], second difference in v 3
n=4 counts [175, 231, 293, 361], second difference in v 6
example: o = 10, v = 100 spin orbitals; index assignments in contractions
CCSD term, lines 2+2: unfactorized o^4 v^4 = 1.0e+12
  listed order: o^4 v^2, then o^4 v^2; sum 2.0e+08
  reversed order: o^2 v^4, then o^2 v^4; sum 2.0e+10
CCSD term, lines 3+1: unfactorized o^4 v^4 = 1.0e+12
  listed order: o^3 v^2, then o^3 v^2; sum 2.0e+07
  reversed order: o^3 v^4, then o^3 v^4; sum 2.0e+11
n=2 o^n v^(n+2) = 1.000e+10; CC total 6.467e+10; CI total 1.143e+10
  ratios to o^n v^(n+2): CC 6.467, CI 1.143
  unfactorized CC total 1.047e+13, 161.9 times the factorized one
  growth exponent on doubling o and v: CC 5.903, CI 5.979 (2n+2 = 6)
n=3 o^n v^(n+2) = 1.000e+13; CC total 4.933e+13; CI total 1.145e+13
  ratios to o^n v^(n+2): CC 4.933, CI 1.145
  unfactorized CC total 1.981e+16, 401.6 times the factorized one
  growth exponent on doubling o and v: CC 7.940, CI 7.978 (2n+2 = 8)
n=4 o^n v^(n+2) = 1.000e+16; CC total 6.182e+16; CI total 1.145e+16
  ratios to o^n v^(n+2): CC 6.182, CI 1.145
  unfactorized CC total 3.527e+19, 570.5 times the factorized one
  growth exponent on doubling o and v: CC 9.935, CI 9.978 (2n+2 = 10)
every check passed
```
